Dear colleague,

You ask how the time that a vibrating ten-atom carbon chain needs to return to its starting state responds to a change of isotope, tolerance, energy, end conditions or length. Each answer follows from the sampling period and from the size of the target compared with the region that the motion explores.

**The return time**

Let $S$ be an invertible map that preserves a finite measure $\mu$, normalised to 1, and let $A$ be a set with $\mu(A)>0$. Call $B$ the set of points of $A$ that never return to $A$. The sets $S^{-n}B$, $n=0,1,2,\dots$, are disjoint, since an overlap would give a point of $B$ that returns. They have equal measures with a finite sum, so $\mu(B)=0$. This is Poincaré recurrence: almost every point of $A$ returns.

Now let $A_n$ be the part of $A$ that first returns at step $n$. The sets $S^jA_n$ with $0\le j<n$ are disjoint, because $j$ counts the steps since the latest visit and $n$ the gap between that visit and the next. Their union contains $A$ and is invariant, up to sets of measure zero. If $S$ is ergodic, meaning that invariant sets have measure 0 or 1, the union has measure 1, so $\sum_n n\,\mu(A_n)=1$. With a step of duration $\tau$, the return time averaged over $A$ is

$$T=\tau\,\frac{\sum_n n\,\mu(A_n)}{\mu(A)}=\frac{\tau}{\mu(A)}.$$

This is Kac's lemma. If $A$ confines $N$ independent, uniformly distributed variables each to a fraction $f$ of its range, as when $N$ ideal-gas molecules gather in a fraction $f$ of their vessel, an ergodic map gives $T=\tau f^{-N}$.

**The reference chain**

Take classical, undamped, longitudinal motion of atoms of mass $m$ = 12 amu, joined by harmonic springs of assumed stiffness $K$ = 500 N/m. All times below belong to this model. In a clamped chain, one more such spring ties each end atom to a wall. The vibration frequencies are

$$\omega_k=2\sqrt{K/m}\,\sin\frac{k\pi}{2L},\qquad k=1,\dots,L-1,$$

where $L$ is the number of atoms plus one for clamped ends, and the number of atoms for free ends. Our reference is the clamped ten-atom chain, $L=11$.

Excite every mode. The mode energies are conserved, so the state is fixed by the phase advances $\theta_k=\omega_kt$, reduced to $(-\pi,\pi]$. Sample the chain once per period of the highest mode,

$$\tau=\frac{2\pi}{\omega_{L-1}}=\frac{\pi\sqrt{m/K}}{\cos(\pi/2L)}.$$

Then $\theta_{L-1}=0$ at each sample, and a step rotates the other $L-2$ phases by fixed angles, which preserves the uniform measure on their torus. Count a return when all $|\theta_k|<\pi f$. I take $f$ = 0.1; the formulas hold for $0<f\le1/2$.

By the Kronecker–Weyl theorem, the rotation is ergodic and each orbit is uniformly distributed if the frequencies are incommensurate, that is, if no relation $\sum_kc_k\omega_k=0$ holds with integers $c_k$ not all zero. Then $T$ is also the mean interval between returns in one infinitely long run.

To find the relations, put $\zeta=e^{i\pi/2L}$, so that $2\sin(k\pi/2L)=\zeta^{L-k}+\zeta^{k-L}$. A relation says that $\zeta$ is a root of

$$P(z)=\sum_{k=1}^{L-1}c_k\left(z^{k-1}+z^{2L-1-k}\right).$$

Hence $P$ is divisible by the minimal polynomial of $\zeta$, the cyclotomic polynomial $\Phi_{4L}$. By construction $P$ has degree at most $2L-2$, symmetric coefficients and no middle term $z^{L-1}$.

For $L=11$, $\Phi_{44}=\sum_{j=0}^{10}(-z^2)^j$ has degree 20, so $P$ is a constant multiple of it. Since $\Phi_{44}$ contains $z^{10}$, the constant is zero. The ten frequencies are therefore incommensurate, and nine independent phases must meet their windows:

$$T_0=\tau f^{-9}.$$

With $\tau$ = 20.0 fs, this gives $T_0$ = 2.00 × 10⁻⁵ s. Each change below starts from this chain unless I say otherwise.

**1. A heavier isotope**

Heavier atoms slow all modes by a common factor. The frequency ratios, and with them the map, stay the same, so the wait should grow through $\tau$ alone. For $m'$ = 13 amu at fixed $K$, $T/T_0=\sqrt{m'/m}$, an increase of 4.08 percent.

**2. Half the tolerance**

A smaller target is hit less often, and the loss multiplies over the phases. Replacing $f$ by $f/2$ lengthens $T$ by $2^9$ = 512.

**3. Twice the energy in each mode**

Harmonic frequencies do not depend on amplitude, so with fixed phase windows $T$ is unchanged.

Suppose instead that your detector accepts a fixed distance from the starting point in each mode's phase plane, scaled so that the orbit is a circle. A larger circle has a smaller share inside that distance, so $T$ should rise. On a circle of radius $r$ the distance is $2r\sin(|\theta|/2)$, and doubling the energy multiplies $r$ by $\sqrt2$. The new window $f'$ obeys

$$\sqrt2\,\sin\frac{\pi f'}{2}=\sin\frac{\pi f}{2}.$$

Thus $f'$ = 0.0706, and $T$ grows by $(f/f')^9$ = 23.1.

**4. Free ends**

Releasing the ends turns one vibration into a translation, which we remove by keeping the centre of mass at rest. With a phase fewer to match, expect a shorter wait.

The calculation reveals a second reduction. For $L=10$, $\Phi_{40}=1-z^4+z^8-z^{12}+z^{16}$. The quotient $P/\Phi_{40}$ has the symmetric form $a(1+z^2)+bz$, and the absence of $z^9$ from $P$ forces $b=0$. One relation remains:

$$\omega_1+\omega_3+\omega_9=\omega_5+\omega_7.$$

At the samples $\theta_9=0$, so $\theta_1=\theta_5+\theta_7-\theta_3$ modulo $2\pi$. The map is not ergodic on the full torus. It is ergodic on the subtorus with coordinates $\theta_2,\dots,\theta_8$, and we apply Kac's lemma there.

These seven phases meet their windows with probability $f^7$. Given that they do, $s=(\theta_5+\theta_7)/2\pi f$ has density $1-|s|$ on $[-1,1]$. At given $s$, the phase $\theta_3$ puts $\theta_1$ in its window with probability $1-|s|$; for $f\le1/2$, wrapping around the circle adds nothing. Therefore

$$\mu(A)=f^7\int_{-1}^{1}(1-|s|)^2\,ds=\frac23f^7,\qquad T=\frac32\,\tau f^{-7}.$$

With the free chain's own $\tau$, the wait is 66.5 times shorter than $T_0$.

**5. Detuning the free chain**

Now perturb the free chain's springs so that its nine frequencies become incommensurate. The orbit leaves the subtorus, and an eighth phase must meet its window independently, so the wait should rise. Kac's lemma gives $T=\tau f^{-8}$. As the perturbation tends to zero, the ratio to case 4 tends to $2/(3f)$ = 6.67.

This jump belongs to the infinitely long run. With $\Delta=\omega_1+\omega_3+\omega_9-\omega_5-\omega_7$, the formerly locked combination of phases drifts as $\Delta\,t$ and needs a time $2\pi/|\Delta|$ to go once around its circle.

**6. An eleventh atom**

An extra mode by itself would lengthen the wait by about $1/f$. But for $L=12$ the identity $\sin(\pi/3+x)-\sin(\pi/3-x)=\sin x$ gives

$$\omega_9=\omega_1+\omega_7,\qquad\omega_{10}=\omega_2+\omega_6,\qquad\omega_{11}=\omega_3+\omega_5.$$

One phase is gained and three are tied, so expect the longer chain to return sooner.

These relations generate all others. The quotient of $P$ by $\Phi_{48}=1-z^8+z^{16}$ is a symmetric polynomial with four free coefficients, and the absence of $z^{11}$ removes one. The map is ergodic on the subtorus of the seven phases with $k=1,2,3,4,6,7,8$. Since $\theta_5=-\theta_3$, the window for $\theta_5$ adds no condition. Each of $\theta_9$ and $\theta_{10}$ is a sum of two of the seven phases and contributes a factor $\int_{-1/2}^{1/2}(1-|s|)\,ds=3/4$. Hence

$$\mu(A)=\left(\frac34\right)^2f^7,\qquad T=\frac{16}{9}\,\tau f^{-7},$$

which is 56.3 times shorter than $T_0$.

**7. Twelve atoms**

Here $L=13$ is prime, as 11 is, so expect no relations and a longer wait. Indeed $\Phi_{52}=\sum_{j=0}^{12}(-z^2)^j$ has degree 24 and contains $z^{12}$, which forces $P=0$. Then $T=\tau f^{-11}$, or 99.7 times $T_0$.

**The predictions together**

| Chain | $T/T_0$ | $T$ (s) |
|---|---|---|
| Reference | 1 | 2.00 × 10⁻⁵ |
| Heavier isotope | 1.04 | 2.09 × 10⁻⁵ |
| Half the tolerance | 512 | 0.0103 |
| Double energy, fixed distance | 23.1 | 4.62 × 10⁻⁴ |
| Free ends | 0.0150 | 3.01 × 10⁻⁷ |
| Free ends, limit of small detuning | 0.100 | 2.01 × 10⁻⁶ |
| Eleven atoms, clamped | 0.0177 | 3.56 × 10⁻⁷ |
| Twelve atoms, clamped | 99.7 | 0.00200 |

In cases 4 to 7, $\tau$ differs from its reference value by less than one percent, so the large changes come from $\mu(A)$. You can read the number of independent phases from the response to the tolerance: halving $f$ multiplies $T$ by $2^7$ for the unperturbed free chain and for eleven atoms, by $2^8$ for the detuned free chain, by $2^9$ for the reference and by $2^{11}$ for twelve atoms.

With best regards